# Strain Tensor of a Coherent Semipolar Nitride Film with a Free Surface: verification in Python

```python
"""
Result under test: strain of a coherent wurtzite film whose growth plane is
tilted by theta from the c-plane, fixed by lattice matching in the plane and
zero traction on the free surface.  The growth-frame shear strain is
sin(theta)*cos(theta) times a regular function: zero on c-plane and m-plane.

Symbols: m_a, m_c = substrate/film lattice ratio minus one (a and c axes);
moduli = (C11, C12, C13, C33, C44) in GPa; growth axes t (in plane, along the
tilt), y (tilt axis), n (normal).  Strain lists are (tt, yy, nn, tn), with
tensor shear.  Crystal axes are x, y, z with z along c.
"""
import itertools
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq, fsolve, minimize


def rotated_moduli(theta, moduli):
    C11, C12, C13, C33, C44 = moduli
    s, c = np.sin(theta), np.cos(theta)
    A, B = C11 - C13 - 2*C44, C33 - C13 - 2*C44
    return dict(
        c15=s*c*(A*c**2 - B*s**2),
        c25=s*c*(C12 - C13),
        c35=s*c*(A*s**2 - B*c**2),
        c33=C11*s**4 + C33*c**4 + 2*(C13 + 2*C44)*s**2*c**2,
        c55=(C11 + C33 - 2*C13)*s**2*c**2 + C44*(c**2 - s**2)**2,
        c13=(C11 + C33 - 4*C44)*s**2*c**2 + C13*(s**4 + c**4),
        c23=C12*s**2 + C13*c**2)


def closed_form(theta, moduli, m_a, m_c):
    r = rotated_moduli(theta, moduli)
    e1 = m_a*np.cos(theta)**2 + m_c*np.sin(theta)**2
    e2 = m_a
    N = r['c13']*e1 + r['c23']*e2
    S = r['c15']*e1 + r['c25']*e2
    det = r['c33']*r['c55'] - r['c35']**2
    return np.array([e1, e2, -(r['c55']*N - r['c35']*S)/det,
                     -(r['c33']*S - r['c35']*N)/(2*det)])


def stiffness_tensor(moduli, C14=0.0):
    C11, C12, C13, C33, C44 = moduli
    v = np.zeros((6, 6))
    v[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
    v[3, 3] = v[4, 4] = C44
    v[5, 5] = (C11 - C12)/2
    v[0, 3] = v[3, 0] = v[4, 5] = v[5, 4] = C14
    v[1, 3] = v[3, 1] = -C14
    index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
    return v[index[:, :, None, None], index[None, None, :, :]]


def growth_axes(theta, azimuth=0.0):
    s, c = np.sin(theta), np.cos(theta)
    p, q = np.cos(azimuth), np.sin(azimuth)
    return np.array([[c*p, c*q, -s], [-q, p, 0.0], [s*p, s*q, c]])


def hooke(C4, strain):
    return np.einsum('ijkl,kl->ij', C4, strain)


def gradient_solution(C4, misfit, n, extra_stress=None):
    """Crystal-frame strain = misfit + sym(b n), b from zero traction."""
    extra = np.zeros((3, 3)) if extra_stress is None else extra_stress
    christoffel = np.einsum('ijkl,j,l->ik', C4, n, n)
    b = np.linalg.solve(christoffel, -(hooke(C4, misfit) + extra) @ n)
    return misfit + (np.outer(b, n) + np.outer(n, b))/2


def in_growth_frame(strain, R):
    e = R @ strain @ R.T
    return np.array([e[0, 0], e[1, 1], e[2, 2], e[0, 2]])


# ---------------- tests on general hexagonal moduli ----------------
trial = (310.0, 120.0, 70.0, 450.0, 85.0)
C_trial = stiffness_tensor(trial)
for theta in np.radians([0, 20, 47, 71, 90]):
    R = growth_axes(theta)
    Cg = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, C_trial)
    direct = dict(c15=Cg[0, 0, 0, 2], c25=Cg[1, 1, 0, 2], c35=Cg[2, 2, 0, 2],
                  c33=Cg[2, 2, 2, 2], c55=Cg[0, 2, 0, 2],
                  c13=Cg[0, 0, 2, 2], c23=Cg[1, 1, 2, 2])
    formula = rotated_moduli(theta, trial)
    assert all(abs(direct[k] - formula[k]) < 1e-9 for k in direct)
    m_a, m_c = 0.7, -0.4          # linear problem: any common scale serves
    misfit = np.diag([m_a, m_a, m_c])
    expected = closed_form(theta, trial, m_a, m_c)
    for azimuth in (0.0, np.pi/6, 0.4):
        Ra = growth_axes(theta, azimuth)
        full = gradient_solution(C_trial, misfit, Ra[2])
        assert np.allclose(in_growth_frame(full, Ra), expected, atol=1e-11)
        assert abs((Ra @ full @ Ra.T)[1, 2]) < 1e-11
    plane = R @ misfit @ R.T

    def energy(u):
        e = plane.copy()
        e[2, 2] = u[0]
        e[0, 2] = e[2, 0] = u[1]
        e[1, 2] = e[2, 1] = u[2]
        crystal = R.T @ e @ R
        return 0.5*np.sum(crystal*hooke(C_trial, crystal))/100
    best = minimize(energy, np.zeros(3), method='BFGS').x
    # finite-difference gradients limit the minimizer to about 1e-6
    assert np.allclose(best, [expected[2], expected[3], 0], atol=2e-5)

# elastic isotropy: no growth-frame shear even for anisotropic misfit
isotropic = (300.0, 100.0, 100.0, 300.0, 100.0)
R = growth_axes(0.8)
iso = gradient_solution(stiffness_tensor(isotropic), misfit, R[2])
assert abs(in_growth_frame(iso, R)[3]) < 1e-12
# control: trigonal coupling C14 removes the mirror normal to the y axis
normal_y = np.array([0.0, 1.0, 0.0])
trigonal = gradient_solution(stiffness_tensor(trial, 20.0), misfit, normal_y)
hexagonal = gradient_solution(C_trial, misfit, normal_y)
assert abs(trigonal[1, 2]) > 1e-2 and abs(hexagonal[1, 2]) < 1e-12

# ---------------- worked example: AlGaN on (11-22) GaN ----------------
x_al, thickness = 0.15, 10.0                       # fraction, nm
a_s, c_s = 0.3189, 0.5185                          # GaN, nm, rough typical
a_f = (1 - x_al)*a_s + x_al*0.3112                 # linear mixing with AlN
c_f = (1 - x_al)*c_s + x_al*0.4982
GaN = np.array([390.0, 145.0, 106.0, 398.0, 105.0])   # GPa, rough typical
AlN = np.array([396.0, 137.0, 108.0, 373.0, 116.0])
film = (1 - x_al)*GaN + x_al*AlN
m_a, m_c = a_s/a_f - 1, c_s/c_f - 1
misfit = np.diag([m_a, m_a, m_c])
theta = np.arctan(c_s/a_s)                         # tilt of (11-22)
R = growth_axes(theta)
C4 = stiffness_tensor(film)
strain = closed_form(theta, film, m_a, m_c)
tt, yy, nn, tn = strain
crystal = R.T @ np.array([[tt, 0, tn], [0, yy, 0], [tn, 0, nn]]) @ R
stress_crystal = hooke(C4, crystal)
stress = R @ stress_crystal @ R.T
s, c = np.sin(theta), np.cos(theta)
assert np.max(np.abs(stress[:, 2])) < 1e-12
assert abs(crystal[0, 2] - (s*c*(nn - tt) + (c*c - s*s)*tn)) < 1e-14
assert abs(stress_crystal[0, 2] + s*c*stress[0, 0]) < 1e-12
# first-order in-plane strain against lengths of real lattice vectors
length_strain = np.hypot(a_s, c_s)/np.hypot(a_f, c_f) - 1
assert abs(length_strain - tt) < 3*max(m_a, m_c)**2

c_plane = closed_form(0.0, film, m_a, m_c)
m_plane = closed_form(np.pi/2, film, m_a, m_c)
C11, C12, C13, C33, C44 = film
assert abs(c_plane[3]) < 1e-15 and abs(m_plane[3]) < 1e-15
assert abs(c_plane[2] + 2*C13*m_a/C33) < 1e-14
assert abs(m_plane[2] + (C12*m_a + C13*m_c)/C11) < 1e-14


def shear(angle):
    return closed_form(angle, film, m_a, m_c)[3]


grid = np.radians(np.arange(1, 90, 0.5))
values = np.array([shear(g) for g in grid])
changes = np.where(values[:-1]*values[1:] < 0)[0]
assert len(changes) == 1
zero_angle = brentq(shear, grid[changes[0]], grid[changes[0] + 1])
full_zero = gradient_solution(C4, misfit, growth_axes(zero_angle)[2])
assert abs(in_growth_frame(full_zero, growth_axes(zero_angle))[3]) < 1e-12


# ---------------- neglected effects ----------------
def finite_strain(scale):
    """Green strain of the film, exact geometry, and its linear estimate."""
    ma, mc = scale*m_a, scale*m_c
    tilt = np.arctan((c_s/(1 + mc))/(a_s/(1 + ma)))   # plane in relaxed film
    Rf = growth_axes(tilt)
    F0 = np.diag([1 + ma, 1 + ma, 1 + mc])

    def green(b):
        F = F0 + np.outer(b, Rf[2])
        return (F.T @ F - np.eye(3))/2
    b, _, ok, _ = fsolve(lambda b: hooke(C4, green(b)) @ Rf[2],
                         np.zeros(3), xtol=1e-13, full_output=True)
    assert np.max(np.abs(hooke(C4, green(b)) @ Rf[2])) < 1e-9
    return in_growth_frame(green(b), Rf), closed_form(theta, film, ma, mc)


finite, linear = finite_strain(1.0)
finite_half, linear_half = finite_strain(0.5)
order_ratio = (np.linalg.norm(finite - linear)
               / np.linalg.norm(finite_half - linear_half))
assert 3.7 < order_ratio < 4.3                     # second order in misfit

corners = np.array([closed_form(theta, film*(1 + 0.1*np.array(k)), m_a, m_c)
                    for k in itertools.product((-1, 1), repeat=5)])

# piezoelectric back-action; constants in C/m^2, rough typical
e31, e33, e15, dP_spont, eps_r = -0.37, 0.85, -0.33, -0.008, 10.0
piezo = np.zeros((3, 3, 3))
piezo[2] = np.diag([e31, e31, e33])
piezo[0, 0, 2] = piezo[0, 2, 0] = piezo[1, 1, 2] = piezo[1, 2, 1] = e15
kappa = eps_r*epsilon_0


def open_circuit(angle):
    """No free charge: the normal displacement field equals that of GaN."""
    Ra = growth_axes(angle)
    p = np.einsum('k,kij->ij', Ra[2], piezo)
    dP = dP_spont*Ra[2, 2]
    stiffened = C4 + np.einsum('ij,kl->ijkl', p, p)/kappa/1e9
    e = gradient_solution(stiffened, misfit, Ra[2], p*dP/kappa/1e9)
    field = -(np.sum(p*e) + dP)/kappa
    assert np.max(np.abs((hooke(C4, e) - p*field/1e9) @ Ra[2])) < 1e-10
    return in_growth_frame(e, Ra), field


coupled, field = open_circuit(theta)
assert abs(open_circuit(0.0)[0][3]) < 1e-14
assert abs(open_circuit(np.pi/2)[0][3]) < 1e-14
gate_field = 1e8                                   # V/m
Rm = growth_axes(np.pi/2)
p_m = np.einsum('k,kij->ij', Rm[2], piezo)
gated = gradient_solution(C4, misfit, Rm[2], -p_m*gate_field/1e9)
gate_shear = gated[0, 2]
assert abs(gate_shear - e15*gate_field/(2*C44*1e9)) < 1e-14

# hot operation: rough expansion difference AlN/GaN of 2e-6 per K, each axis
expansion_difference, T_hot = 2e-6, 450.0
thermal_misfit = x_al*expansion_difference*(T_hot - 300.0)
hot = closed_form(theta, film, m_a + thermal_misfit, m_c + thermal_misfit)

# rough equilibrium thickness for basal glide of edge dislocations, b = a_f
tau = abs(stress_crystal[0, 2])
poisson = C12/(C11 + C12)
prefactor = C44*a_f*s/(4*np.pi*(1 - poisson)*tau)
h_crit = brentq(lambda h: h - prefactor*(np.log(h/a_f) + 1), prefactor, 1e4)
assert h_crit > thickness

# ---------------- printed numbers ----------------
k = 1e3
print(f"Al fraction {x_al:.2f}; film thickness {thickness:.0f} nm")
print(f"GaN a, c: {a_s:.4f}, {c_s:.4f} nm")
print(f"film a, c: {a_f:.5f}, {c_f:.5f} nm")
print("film C11 C12 C13 C33 C44:", np.round(film, 2), "GPa")
print(f"misfit m_a, m_c: {m_a*k:.3f}, {m_c*k:.3f} (1e-3)")
print(f"tilt of (11-22): {np.degrees(theta):.2f} deg")
for name, value in rotated_moduli(theta, film).items():
    print(f"rotated modulus {name}: {value:.2f} GPa")
print("All strains below are in units of 1e-3")
print(f"(11-22) in-plane x'x', y'y': {tt*k:.3f}, {yy*k:.3f}")
print(f"(11-22) normal z'z': {nn*k:.3f}; shear x'z': {tn*k:.4f}")
print(f"crystal frame xx, yy, zz: {crystal[0,0]*k:.3f}, "
      f"{crystal[1,1]*k:.3f}, {crystal[2,2]*k:.3f}")
print(f"crystal frame shear xz: {crystal[0,2]*k:.3f}")
print(f"stress x'x', y'y': {stress[0,0]:.3f}, {stress[1,1]:.3f} GPa")
print(f"basal resolved stress xz: {stress_crystal[0,2]:.3f} GPa")
print("tilt (deg): x'x', z'z', shear x'z'")
for deg in (0, 15, 30, 45, 60, 75, 90):
    e = closed_form(np.radians(deg), film, m_a, m_c)
    print(f"{deg:3d}: {e[0]*k:.3f}, {e[2]*k:.3f}, {e[3]*k + 0.0:.4f}")
print(f"intermediate zero of shear: {np.degrees(zero_angle):.2f} deg")
i, j = np.argmin(values), np.argmax(values)
print(f"most negative shear {values[i]*k:.4f} at "
      f"{np.degrees(grid[i]):.1f} deg")
print(f"most positive shear {values[j]*k:.4f} at "
      f"{np.degrees(grid[j]):.1f} deg")
print("Neglected effects on (11-22):")
print(f"finite strain: z'z' {finite[2]*k:.3f}, shear {finite[3]*k:.4f}")
print(f"finite-strain error ratio, full/half misfit: {order_ratio:.2f}")
print(f"moduli +-10%: z'z' {corners[:,2].min()*k:.3f} to "
      f"{corners[:,2].max()*k:.3f}")
print(f"moduli +-10%: shear {corners[:,3].min()*k:.4f} to "
      f"{corners[:,3].max()*k:.4f}")
print(f"piezo e31, e33, e15: {e31}, {e33}, {e15} C/m2")
print(f"spontaneous step {dP_spont} C/m2; permittivity {eps_r:.0f}")
print(f"open-circuit field along normal: {field/1e8:.3f} MV/cm")
print(f"open circuit: z'z' {coupled[2]*k:.3f}, shear {coupled[3]*k:.4f}")
print(f"m-plane, gate field {gate_field/1e8:.0f} MV/cm: "
      f"crystal shear xz {gate_shear*k:.4f}")
print(f"at {T_hot:.0f} K: misfit change {thermal_misfit*k:.3f}, "
      f"x'x' {hot[0]*k:.3f}, shear {hot[3]*k:.4f}")
print(f"rough basal-glide critical thickness: {h_crit:.1f} nm")
print("success")
```

It prints:

```
Al fraction 0.15; film thickness 10 nm
GaN a, c: 0.3189, 0.5185 nm
film a, c: 0.31774, 0.51545 nm
film C11 C12 C13 C33 C44: [390.9  143.8  106.3  394.25 106.65] GPa
misfit m_a, m_c: 3.635, 5.907 (1e-3)
tilt of (11-22): 58.41 deg
rotated modulus c15: -15.44 GPa
rotated modulus c25: 16.73 GPa
rotated modulus c35: 13.94 GPa
rotated modulus c33: 362.76 GPa
rotated modulus c55: 135.71 GPa
rotated modulus c13: 135.36 GPa
rotated modulus c23: 133.51 GPa
All strains below are in units of 1e-3
(11-22) in-plane x'x', y'y': 5.284, 3.635
(11-22) normal z'z': -3.328; shear x'z': 0.2474
crystal frame xx, yy, zz: -0.744, 3.635, 2.699
crystal frame shear xz: -3.955
stress x'x', y'y': 1.890, 1.601 GPa
basal resolved stress xz: -0.844 GPa
tilt (deg): x'x', z'z', shear x'z'
  0: 3.635, -1.960, 0.0000
 15: 3.787, -2.210, -0.5535
 30: 4.203, -2.740, -0.6255
 45: 4.771, -3.191, -0.2335
 60: 5.339, -3.324, 0.2959
 75: 5.755, -3.121, 0.4632
 90: 5.907, -2.944, 0.0000
intermediate zero of shear: 51.35 deg
most negative shear -0.6634 at 24.5 deg
most positive shear 0.4826 at 71.5 deg
Neglected effects on (11-22):
finite strain: z'z' -3.336, shear 0.2463
finite-strain error ratio, full/half misfit: 4.00
moduli +-10%: z'z' -3.892 to -2.792
moduli +-10%: shear -0.2649 to 0.6915
piezo e31, e33, e15: -0.37, 0.85, -0.33 C/m2
spontaneous step -0.008 C/m2; permittivity 10
open-circuit field along normal: 0.149 MV/cm
open circuit: z'z' -3.339, shear 0.2392
m-plane, gate field 1 MV/cm: crystal shear xz -0.1547
at 450 K: misfit change 0.045, x'x' 5.329, shear 0.2489
rough basal-glide critical thickness: 19.0 nm
success
```
